# How serial correlation widens the error of a melt average: a numerical check

```python
# Result under test: for a stationary first-order autoregression
#     d[t] = phi*d[t-1] + noise[t],   |phi| < 1,
# the variance of an N-snapshot mean, times N and divided by the
# marginal variance, tends to (1+phi)/(1-phi).
# d: deviation of a snapshot property from its true mean; noise: white.
# Example: potential energy per atom of a germanium melt, rough inputs.
# Covariances are built by inverting the recursion, not from phi**lag.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.signal import lfilter
from scipy.special import erf, expit


def long_run_factor(coef):
    return ((1 + coef) / (1 - coef)).real


def finite_factor(coef, count):
    end_term = 2 * coef * (1 - coef**count) / (count * (1 - coef)**2)
    return ((1 + coef) / (1 - coef) - end_term).real


def recursion_covariance(coef, count, burn=400):
    # Response to unit white noise after a long start-up from zero.
    size = count + burn
    response = np.linalg.inv(np.eye(size) - coef * np.eye(size, k=-1))
    return (response @ response.conj().T).real[burn:, burn:]


def measured_factor(cov):
    return len(cov) * cov.mean() / cov[0, 0]


# General tests, including negative and complex coefficients
for coef in (-0.6, 0.0, 0.3, 0.9, 0.4 * np.exp(2.5j)):
    cov = recursion_covariance(coef, 80)
    assert np.isclose(cov[0, 0], 1 / (1 - abs(coef)**2), rtol=1e-10)
    for lag in (1, 2, 7):
        assert np.isclose(cov[20, 20 + lag] / cov[0, 0],
                          np.real(coef**lag), atol=1e-10)
    assert np.isclose(measured_factor(cov), finite_factor(coef, 80),
                      rtol=1e-9)

# Rough model inputs
temperature = 1250.0       # K
atoms = 64
interval = 0.1             # ps
corr_time = 0.2            # ps
length = 20.0              # ps
count = round(length / interval)
k_mev = 1000 * const.k / const.e
thermal = k_mev * temperature
phi = np.exp(-interval / corr_time)
sigma = thermal * np.sqrt(1.5 / atoms)

# Canonical fluctuation of a quadratic mode by Boltzmann quadrature
moments = [quad(lambda q: (q*q/2)**p * np.exp(-q*q/2), -12, 12)[0]
           for p in (0, 1, 2)]
mode_var = moments[2] / moments[0] - (moments[1] / moments[0])**2
assert np.isclose(sigma, thermal * np.sqrt(3 * mode_var / atoms), rtol=1e-7)

cov = recursion_covariance(phi, count)
factor = long_run_factor(phi)
factor_n = finite_factor(phi, count)
assert np.isclose(measured_factor(cov), factor_n, rtol=1e-9)
assert np.isclose(factor, 1 / np.tanh(interval / (2 * corr_time)))
se_independent = sigma / np.sqrt(count)
se_true = sigma * np.sqrt(factor_n / count)
se_long = sigma * np.sqrt(factor / count)

# Expected sample variance: trace of the centred covariance
centre = np.eye(count) - np.ones((count, count)) / count
sample_ratio = np.trace(centre @ cov) / ((count - 1) * cov[0, 0])
assert np.isclose(sample_ratio, (count - factor_n) / (count - 1), rtol=1e-9)
se_naive = sigma * np.sqrt(sample_ratio / count)

# Simulation with skewed, non-Gaussian innovations
rng = np.random.default_rng(417)
runs, burn = 10000, 300


def simulate(coef):
    noise = rng.exponential(size=(runs, count + burn)) - 1
    noise *= np.sqrt(1 - coef**2)
    path = lfilter([1.0], [1.0, -coef], noise, axis=1)
    left = (1 - coef) * path[0, burn:].sum()
    right = noise[0, burn:].sum() + coef * (path[0, burn-1] - path[0, -1])
    assert np.isclose(left, right, atol=1e-9)
    return path[:, burn:]


fast = simulate(phi)
means = fast.mean(axis=1)
simulated_factor = count * means.var()
# Sampling error of a variance from 10000 runs is about 1.4 percent.
assert abs(simulated_factor / factor_n - 1) < 0.06
naive_errors = fast.std(axis=1, ddof=1) / np.sqrt(count)
coverage = np.mean(np.abs(means) < 1.96 * naive_errors)
coverage_normal = erf(1.96 * se_naive / se_true / np.sqrt(2))
assert abs(coverage - coverage_normal) < 0.03
centred = fast - means[:, None]
phi_hat = (np.sum(centred[:, 1:] * centred[:, :-1], axis=1)
           / np.sum(centred**2, axis=1))
factor_hat = (1 + phi_hat) / (1 - phi_hat)
hat_low, hat_mid, hat_high = np.percentile(factor_hat, [16, 50, 84])

# Thinning at fixed trajectory length
thinned = []
for stride in (1, 5, 10):
    part = cov[::stride, ::stride]
    error = sigma * np.sqrt(part.mean() / part[0, 0])
    predicted = sigma * np.sqrt(
        finite_factor(phi**stride, count // stride) / (count // stride))
    assert np.isclose(error, predicted, rtol=1e-9)
    thinned.append((stride, len(part), error))
assert thinned[0][2] < thinned[1][2] < thinned[2][2]

# Dense-sampling limit from the continuous-time average
dense_var = quad(lambda lag: 2 / length * (1 - lag / length)
                 * np.exp(-lag / corr_time), 0, length,
                 points=[corr_time, 10 * corr_time])[0]
dense_cov = recursion_covariance(np.exp(-0.02 / corr_time), 1000)
# Remaining discretization error is about one part in a thousand.
assert abs(dense_cov.mean() / dense_cov[0, 0] / dense_var - 1) < 2e-3
assert abs(dense_var / (2 * corr_time / length) - 1) < 0.02
se_dense = sigma * np.sqrt(dense_var)

# Snapshots for a target standard error
target = 1.0               # meV/atom
needed_independent = int(np.ceil((sigma / target)**2))
needed = int(np.ceil(factor * (sigma / target)**2))
long_cov = recursion_covariance(phi, needed)
assert abs(measured_factor(long_cov) / factor - 1) < 0.01
reached = sigma * np.sqrt(long_cov.mean() / long_cov[0, 0])
assert 0.99 * target < reached <= target

# Neglected slow structural mode
slow_weight, slow_time = 0.1, 2.0
phi_slow = np.exp(-interval / slow_time)
slow_factor = finite_factor(phi_slow, count)
mixed_factor = (1 - slow_weight) * factor_n + slow_weight * slow_factor
mixed_means = (np.sqrt(1 - slow_weight) * means
               + np.sqrt(slow_weight) * simulate(phi_slow).mean(axis=1))
assert abs(count * mixed_means.var() / mixed_factor - 1) < 0.06
lag_one = (1 - slow_weight) * phi + slow_weight * phi_slow
misfit_factor = finite_factor(lag_one, count)
se_slow = sigma * np.sqrt(mixed_factor / count)

# Neglected vibration, modelled by an assumed damped-cosine correlation
vib_weight, vib_period, vib_decay = 0.3, 0.16, 0.1
vib_coef = np.exp(interval * (-1 / vib_decay + 2j * np.pi / vib_period))
vib_factor = finite_factor(vib_coef, count)
assert np.isclose(measured_factor(recursion_covariance(vib_coef, count)),
                  vib_factor, rtol=1e-9)
vib_mixed = (1 - vib_weight) * factor_n + vib_weight * vib_factor
se_vib = sigma * np.sqrt(vib_mixed / count)

# Incomplete equilibration: noise-free recursion against closed form
offset = 50.0              # meV/atom, one interval before first snapshot
biases = []
for coef in (phi, phi_slow):
    value, total = offset, 0.0
    for _ in range(count):
        value *= coef
        total += value
    bias = total / count
    assert np.isclose(bias, offset * coef * (1 - coef**count)
                      / (count * (1 - coef)), rtol=1e-10)
    biases.append(bias)

# Temperature control and nuclear quantum motion
temp_error = 10.0          # K
temp_shift = 1.5 * k_mev * temp_error
frequency = 6.0            # THz, rough vibrational scale
quantum = 1000 * const.h * frequency * 1e12 / const.e
levels = np.arange(3000) + 0.5
weights = np.exp(-quantum * levels / thermal)
mode_energy = quantum * np.sum(levels * weights) / np.sum(weights)
nuclear_shift = 3 * (mode_energy - thermal) / 2
assert abs(nuclear_shift / (quantum**2 / (8 * thermal)) - 1) < 0.01

# Electronic excitation of a free-electron melt
density, molar_mass, valence = 5.6, 72.63, 4   # g/cm3, g/mol, per atom
electron_density = valence * density * 1e6 / molar_mass * const.N_A
fermi = (const.hbar**2 * (3 * np.pi**2 * electron_density)**(2 / 3)
         / (2 * const.m_e * const.e))
reduced_t = thermal / (1000 * fermi)
energy = np.linspace(0, 1 + 40 * reduced_t, 100001)


def fermi_moment(power, chemical):
    filling = expit((chemical - energy) / reduced_t)
    return simpson(1.5 * energy**power * filling, x=energy)


chemical = brentq(lambda c: fermi_moment(0.5, c) - 1, 0.9, 1.1, xtol=1e-13)
electronic_shift = (1000 * valence * fermi
                    * (fermi_moment(1.5, chemical) - 0.6))
sommerfeld = 1000 * valence * fermi * np.pi**2 * reduced_t**2 / 4
assert abs(electronic_shift / sommerfeld - 1) < 0.02

print(f"Temperature: {temperature:.0f} K; atoms: {atoms}")
print(f"Snapshot interval: {interval:.2f} ps")
print(f"Correlation time: {corr_time:.2f} ps")
print(f"Trajectory: {length:.0f} ps; snapshots: {count}")
print(f"Thermal energy kT: {thermal:.2f} meV")
print(f"Marginal standard deviation: {sigma:.2f} meV/atom")
print(f"Coefficient phi: {phi:.4f}")
print(f"Long-run inflation: {factor:.3f}")
print(f"Finite-N inflation: {factor_n:.3f}")
print(f"Simulated inflation: {simulated_factor:.3f}")
print(f"Effective independent count: {count / factor_n:.1f}")
print(f"SE, independent: {se_independent:.3f} meV/atom")
print(f"SE, naive (root mean square): {se_naive:.3f} meV/atom")
print(f"SE, true finite N: {se_true:.3f} meV/atom")
print(f"SE, long-run formula: {se_long:.3f} meV/atom")
print(f"Naive 95% interval coverage, simulated: {100*coverage:.1f} %")
print(f"Same coverage, normal estimate: {100*coverage_normal:.1f} %")
print(f"Estimated phi, mean over runs: {phi_hat.mean():.3f}")
print(f"Estimated phi, spread (1 SD): {phi_hat.std():.3f}")
print(f"Estimated inflation, median: {hat_mid:.2f}")
print(f"Estimated inflation, 16-84%: {hat_low:.2f} to {hat_high:.2f}")
for stride, kept, error in thinned:
    print(f"Stride {stride}: {kept} kept, SE {error:.3f} meV/atom")
print(f"SE, continuous sampling: {se_dense:.3f} meV/atom")
print(f"Target SE: {target:.1f} meV/atom")
print(f"Snapshots needed, independent: {needed_independent}")
print(f"Snapshots needed, long-run estimate: {needed}")
print(f"Trajectory needed, long-run estimate: {needed * interval:.1f} ps")
print(f"Slow mode: weight {slow_weight:.1f}, time {slow_time:.1f} ps")
print(f"Slow-mode phi: {phi_slow:.4f}; inflation: {slow_factor:.2f}")
print(f"Inflation with slow mode: {mixed_factor:.2f}")
print(f"Lag-one correlation of mixture: {lag_one:.4f}")
print(f"Inflation inferred from lag one: {misfit_factor:.2f}")
print(f"SE with slow mode: {se_slow:.3f} meV/atom")
print(f"Vibration: weight {vib_weight:.1f}, period {vib_period:.2f} ps")
print(f"Vibration decay time: {vib_decay:.2f} ps")
print(f"Vibration inflation alone: {vib_factor:.3f}")
print(f"Inflation with vibration: {vib_mixed:.3f}")
print(f"SE with vibration: {se_vib:.3f} meV/atom")
print(f"Initial offset: {offset:.0f} meV/atom")
print(f"Bias if offset decays fast: {biases[0]:.3f} meV/atom")
print(f"Bias if offset decays slowly: {biases[1]:.3f} meV/atom")
print(f"Temperature error: {temp_error:.0f} K")
print(f"Shift from temperature error: {temp_shift:.3f} meV/atom")
print(f"Rough vibrational frequency: {frequency:.1f} THz")
print(f"Nuclear quantum potential shift: {nuclear_shift:.3f} meV/atom")
print(f"Rough melt density: {density:.1f} g/cm3")
print(f"Free-electron Fermi energy: {fermi:.2f} eV")
print(f"Electronic excitation energy: {electronic_shift:.2f} meV/atom")
print("success")
```

Output:

```
Temperature: 1250 K; atoms: 64
Snapshot interval: 0.10 ps
Correlation time: 0.20 ps
Trajectory: 20 ps; snapshots: 200
Thermal energy kT: 107.72 meV
Marginal standard deviation: 16.49 meV/atom
Coefficient phi: 0.6065
Long-run inflation: 4.083
Finite-N inflation: 4.044
Simulated inflation: 3.977
Effective independent count: 49.5
SE, independent: 1.166 meV/atom
SE, naive (root mean square): 1.157 meV/atom
SE, true finite N: 2.345 meV/atom
SE, long-run formula: 2.356 meV/atom
Naive 95% interval coverage, simulated: 66.3 %
Same coverage, normal estimate: 66.7 %
Estimated phi, mean over runs: 0.590
Estimated phi, spread (1 SD): 0.056
Estimated inflation, median: 3.89
Estimated inflation, 16-84%: 3.30 to 4.63
Stride 1: 200 kept, SE 2.345 meV/atom
Stride 5: 40 kept, SE 2.825 meV/atom
Stride 10: 20 kept, SE 3.711 meV/atom
SE, continuous sampling: 2.320 meV/atom
Target SE: 1.0 meV/atom
Snapshots needed, independent: 272
Snapshots needed, long-run estimate: 1111
Trajectory needed, long-run estimate: 111.1 ps
Slow mode: weight 0.1, time 2.0 ps
Slow-mode phi: 0.9512; inflation: 36.01
Inflation with slow mode: 7.24
Lag-one correlation of mixture: 0.6410
Inflation inferred from lag one: 4.52
SE with slow mode: 3.138 meV/atom
Vibration: weight 0.3, period 0.16 ps
Vibration decay time: 0.10 ps
Vibration inflation alone: 0.524
Inflation with vibration: 2.988
SE with vibration: 2.016 meV/atom
Initial offset: 50 meV/atom
Bias if offset decays fast: 0.385 meV/atom
Bias if offset decays slowly: 4.876 meV/atom
Temperature error: 10 K
Shift from temperature error: 1.293 meV/atom
Rough vibrational frequency: 6.0 THz
Nuclear quantum potential shift: 0.714 meV/atom
Rough melt density: 5.6 g/cm3
Free-electron Fermi energy: 11.87 eV
Electronic excitation energy: 9.65 meV/atom
success
```
